# The minimum electron temperature set by Dynes subgap heating: test program

```python
"""
Minimum electron temperature of a normal metal cooled by a tunnel junction
to a superconductor with Dynes-smeared density of states.

Result under test:  k*T_min = Delta * (gamma/c)**(2/3)  for small gamma,
with first correction  t**1.5 = (gamma/c) * (1 - b*sqrt(t)).

Symbols (energies in units of the gap Delta, heat in P0 = Delta^2/(e^2 R)):
  gamma  smearing ratio        t   k*T/Delta of the normal metal
  ts     k*T/Delta of the superconductor (0 means a sharp step)
  v      e*V/Delta             a   (1 - v)/t, bias distance below the gap
  c      maximum of the ideal cooling coefficient over a
  b      coefficient of the thermal correction to subgap heating
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit


def dynes(energy, gamma):
    z = energy + 1j * gamma
    return np.abs(np.real(z / np.sqrt(z * z - 1)))


def flow(v, t, gamma, ts=0.0, nodes=16):
    """Heat leaving the normal metal and charge current, full integral."""
    top = 60 * max(t, ts)
    count = int(np.log2(max(top, 1) / (0.05 * gamma))) + 3
    dist = np.geomspace(0.05 * gamma, max(top, 1), count)
    near_zero = np.geomspace(1e-4, 0.5, 14)
    edges = np.concatenate([[0, 1, 1 + top], near_zero,
                            1 - dist[dist < 0.5], 1 + dist[dist < top]])
    edges = np.unique(np.concatenate([-edges, edges]))
    x, w = np.polynomial.legendre.leggauss(nodes)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    energy = mid + half * x
    f_normal = expit(-(energy - v) / t)
    f_super = expit(-energy / ts) if ts > 0 else (energy < 0) * 1.0
    rate = half * w * dynes(energy, gamma) * (f_normal - f_super)
    return np.sum(rate * (energy - v)), np.sum(rate)


def ideal_cooling(v, t):
    """Unsmeared gap, cold superconductor; w = sqrt(E^2 - 1)."""
    def integrand(w):
        energy = np.sqrt(1 + w * w)
        return (energy - v) * expit(-(energy - v) / t)
    return quad(integrand, 0, np.sqrt(120 * t), epsabs=1e-14,
                epsrel=1e-11, limit=200)[0]


def cooling_coefficient(a):
    z = -mp.exp(-a)
    value = -(mp.gamma(1.5) * mp.polylog(1.5, z)
              + a * mp.gamma(0.5) * mp.polylog(0.5, z)) / mp.sqrt(2)
    return float(mp.re(value))


def heating_correction(a):
    def integrand(s):                       # y = s^2
        z = a - s * s
        f = expit(-z)
        return 2 * (1 - f + z * f * (1 - f))
    return quad(integrand, 0, 8, epsabs=1e-11)[0] / np.sqrt(2)


best = minimize_scalar(lambda a: -cooling_coefficient(a), bounds=(0.01, 3),
                       method="bounded", options={"xatol": 1e-7})
a_opt, c = best.x, -best.fun
b = heating_correction(a_opt)


def best_bias(t, gamma, ts=0.0, nodes=16):
    r = minimize_scalar(
        lambda a: -flow(1 - a * t, t, gamma, ts, nodes)[0] / t**1.5,
        bounds=(0, 4), method="bounded", options={"xatol": 1e-6})
    return r.x, -r.fun * t**1.5


def t_min_full(gamma, ts=0.0, load=0.0, nodes=16):
    guess = ((gamma + load) / c)**(2 / 3)
    return brentq(lambda t: (best_bias(t, gamma, ts, nodes)[1] - load)
                  / guess**1.5, 0.4 * guess, 1.6 * guess, xtol=1e-13)


def t_min_leading(gamma):
    return (gamma / c)**(2 / 3)


def t_min_corrected(gamma):
    t0 = t_min_leading(gamma)
    return brentq(lambda t: t**1.5 - gamma / c * (1 - b * np.sqrt(t)),
                  0.2 * t0, t0, xtol=1e-15)


# ---- test: graded panels against adaptive quadrature
g_test, t_test = 1e-3, 0.01
v_test = 1 - a_opt * t_test
adaptive = quad(lambda e: (e - v_test) * dynes(e, g_test)
                * expit(-(e - v_test) / t_test), 0, 1.6,
                points=[0.9, 0.99, 0.999, 1, 1.001, 1.01, 1.1],
                limit=1000, epsabs=1e-12)[0]
assert abs(flow(v_test, t_test, g_test)[0] - adaptive) < 1e-8

# ---- test: ideal optimum cooling from its definition
t_small = 1e-3
ideal = minimize_scalar(lambda a: -ideal_cooling(1 - a * t_small, t_small)
                        / t_small**1.5, bounds=(0, 3), method="bounded")
assert abs(-ideal.fun / c - 1) < 5 * t_small
assert abs(ideal.x - a_opt) < 0.01

# ---- test: zero-temperature subgap heating
for v in (0.5, 0.9, 0.99):
    heat = quad(lambda e: (v - e) * dynes(e, 1e-5), 0, v,
                epsabs=1e-13, epsrel=1e-10)[0] / 1e-5
    assert abs(heat / (1 - np.sqrt(1 - v * v)) - 1) < 1e-3

# ---- test: finite-temperature correction to the subgap heating
t_probe, g_probe = 2e-3, 1e-6
v_probe = 1 - a_opt * t_probe
heat_full = (ideal_cooling(v_probe, t_probe)
             - flow(v_probe, t_probe, g_probe)[0]) / g_probe
heat_formula = 1 - b * np.sqrt(t_probe)
assert abs(heat_full - heat_formula) < 0.003

# ---- test: backflow from thermal quasiparticles
ts_test = 0.1
back_full = (flow(v_probe, t_probe, 1e-7)[0]
             - flow(v_probe, t_probe, 1e-7, ts_test)[0])
back_exact = 2 * quad(lambda w: np.sqrt(1 + w * w)
                      * expit(-np.sqrt(1 + w * w) / ts_test), 0, 8,
                      epsabs=1e-14)[0]
back_simple = np.sqrt(2 * np.pi * ts_test) * np.exp(-1 / ts_test)
assert abs(back_full / back_exact - 1) < 2e-3
assert abs(back_full / back_simple - 1) < 1.2 * ts_test

# ---- test: the scaling law and its correction over four decades
gammas = [1e-3, 1e-4, 1e-5, 1e-6, 1e-7]
full = [t_min_full(g) for g in gammas]
for g, t in zip(gammas, full):
    assert abs(t / t_min_corrected(g) - 1) < 5 * t
slopes = [np.log10(full[i] / full[i + 1]) for i in range(4)]
assert abs(slopes[-1] - 2 / 3) < 0.005
assert all(abs(slopes[i + 1] - 2 / 3) < abs(slopes[i] - 2 / 3)
           for i in range(3))
t0 = t_min_leading(1e-7)
assert abs((1 - full[-1] / t0) / np.sqrt(t0) / (2 * b / 3) - 1) < 0.1

# ---- aluminium example, rough typical values, SI units
e, k, hbar = sc.e, sc.k, sc.hbar
gap = 200e-6 * e
gamma = 1e-4
resistance = 100e3
bath = 0.020
length, width, thick = 20e-6, 200e-9, 30e-9
sheet = 1.0                       # ohm per square
diffusion = 0.01                  # m^2/s
sigma_eph = 2e9                   # W m^-3 K^-5, copper
dos_spin = 1.7e10 * 1e18 / e      # aluminium, per J m^3 and spin
recomb = 20e-18                   # m^3/s
electrode = 1000e-18              # m^3
capacitance = 2e-15               # F
kelvin = gap / k
p0 = gap**2 / (e**2 * resistance)
ts_bath = bath / kelvin

t_al = t_min_full(gamma)
t_fine = t_min_full(gamma, nodes=32)
t_bath = t_min_full(gamma, ts=ts_bath)
assert abs(t_fine / t_al - 1) < 1e-5
a_al = best_bias(t_al, gamma)[0]
v_al = 1 - a_al * t_al
current = flow(v_al, t_al, gamma)[1] * gap / (e * resistance)

volume = length * width * thick
wire_r = sheet * length / width
eph = sigma_eph * volume * (bath**5 - (t_al * kelvin)**5) / p0
eph_warm = sigma_eph * volume * (0.05**5 - (t_al * kelvin)**5) / p0
coherence = np.sqrt(hbar * diffusion / gap)
andreev = sheet / resistance * coherence / width
joule = current**2 * wire_r / p0
qp_density = np.sqrt(current / e / (recomb * electrode))
qp_allowed = 2 * dos_spin * gap * gamma
qp_load = qp_density / (2 * dos_spin * gap)
loads = [eph, andreev, joule, qp_load]
assert max(loads) < gamma
t_loaded = t_min_full(gamma, ts=ts_bath, load=sum(loads))
t_warm = t_min_full(gamma, ts=0.05 / kelvin,
                    load=sum(loads) - eph + eph_warm)
ts_limit = brentq(lambda s: np.sqrt(2 * np.pi * s) * np.exp(-1 / s) - gamma,
                  0.03, 0.3)
thouless = hbar * diffusion / length**2 / k
r_k = sc.h / e**2
env = 2 * wire_r / r_k * np.log(hbar / (wire_r * capacitance)
                                / (k * t_al * kelvin))
bcs_ratio = np.pi / np.exp(np.euler_gamma)

print(f"cooling coefficient c: {c:.4f}")
print(f"best bias distance a, units of kT: {a_opt:.4f}")
print(f"heating correction b: {b:.4f}")
print(f"prefactor c^(-2/3), units of Delta/k: {c**(-2/3):.3f}")
print(f"prefactor in units of Tc (BCS gap): {bcs_ratio*c**(-2/3):.3f}")
print(f"subgap heating/gamma at t=0.002, full: {heat_full:.4f}")
print(f"subgap heating/gamma at t=0.002, formula: {heat_formula:.4f}")
print("gamma, T_min (mK) leading, corrected, full [gap 200 ueV]:")
for g, t in zip(gammas, full):
    print(f"  {g:.0e}  {1e3*kelvin*t_min_leading(g):.4f}"
          f"  {1e3*kelvin*t_min_corrected(g):.4f}  {1e3*kelvin*t:.4f}")
print("local exponents, large to small gamma: "
      + " ".join(f"{s:.4f}" for s in slopes))
print(f"gap: {gap/e*1e6:.0f} ueV; Delta/k: {kelvin:.4f} K")
print(f"junction resistance: {resistance/1e3:.0f} kohm")
print(f"power scale P0: {p0:.3e} W")
print(f"Dynes power gamma*P0: {gamma*p0:.3e} W")
print(f"t at full minimum: {t_al:.5f}; gamma/t: {gamma/t_al:.4f}")
print(f"quadrature shift, 16 to 32 nodes: {1e3*kelvin*(t_fine-t_al):.1e} mK")
print(f"T_min with superconductor at bath: {1e3*kelvin*t_bath:.4f} mK")
print(f"best bias at minimum: {v_al*gap/e*1e6:.3f} uV, a = {a_al:.3f}")
print(f"current at minimum: {current*1e12:.2f} pA")
print(f"power into superconductor: {current*v_al*gap/e:.3e} W")
print(f"bath: {bath*1e3:.0f} mK; wire volume: {volume*1e18:.3f} um^3")
print(f"wire length, width, thickness: {length*1e9:.0f}, "
      f"{width*1e9:.0f}, {thick*1e9:.0f} nm")
print(f"sheet resistance: {sheet:.1f} ohm; wire: {wire_r:.0f} ohm")
print(f"diffusion constant: {diffusion*1e4:.0f} cm2/s")
print(f"electron-phonon constant: {sigma_eph:.1e} W m^-3 K^-5")
print(f"Al density of states per spin: {dos_spin*e*1e-18:.2e} /(eV um^3)")
print(f"recombination constant: {recomb*1e18:.0f} um^3/s")
print(f"electrode volume: {electrode*1e18:.0f} um^3")
print("neglected loads divided by Dynes heating gamma*P0:")
print(f"  electron-phonon, bath 20 mK: {eph/gamma:.4f}")
print(f"  electron-phonon, bath 50 mK: {eph_warm/gamma:.3f}")
print(f"  Andreev, order of magnitude: {andreev/gamma:.3f}")
print(f"  Joule heat in wire: {joule/gamma:.4f}")
print(f"  injected quasiparticles: {qp_load/gamma:.3f}")
print(f"coherence length in wire: {coherence*1e9:.0f} nm")
print(f"quasiparticle density: {qp_density*1e-18:.0f} /um^3")
print(f"density that doubles the heating: {qp_allowed*1e-18:.0f} /um^3")
print(f"S temperature that doubles it: {ts_limit*kelvin*1e3:.0f} mK")
print(f"T_min with loads, bath 20 mK: {1e3*kelvin*t_loaded:.2f} mK")
print(f"T_min with loads, bath 50 mK: {1e3*kelvin*t_warm:.2f} mK")
print(f"proximity (Thouless) temperature: {thouless*1e3:.3f} mK")
print(f"junction capacitance: {capacitance*1e15:.0f} fF")
print(f"share of cooling lost, environment at T_min, rough: {env:.3f}")
print("no test failed")
```

Printed output:

```
cooling coefficient c: 0.5942
best bias distance a, units of kT: 0.6645
heating correction b: 0.9140
prefactor c^(-2/3), units of Delta/k: 1.415
prefactor in units of Tc (BCS gap): 2.495
subgap heating/gamma at t=0.002, full: 0.9591
subgap heating/gamma at t=0.002, formula: 0.9591
gamma, T_min (mK) leading, corrected, full [gap 200 ueV]:
  1e-03  32.8356  30.4999  30.1029
  1e-04  7.0742  6.8383  6.8185
  1e-05  1.5241  1.5004  1.4994
  1e-06  0.3284  0.3260  0.3259
  1e-07  0.0707  0.0705  0.0705
local exponents, large to small gamma: 0.6449 0.6578 0.6628 0.6649
gap: 200 ueV; Delta/k: 2.3209 K
junction resistance: 100 kohm
power scale P0: 4.000e-13 W
Dynes power gamma*P0: 4.000e-17 W
t at full minimum: 0.00294; gamma/t: 0.0340
quadrature shift, 16 to 32 nodes: -8.1e-15 mK
T_min with superconductor at bath: 6.8191 mK
best bias at minimum: 199.568 uV, a = 0.736
current at minimum: 51.23 pA
power into superconductor: 1.022e-14 W
bath: 20 mK; wire volume: 0.120 um^3
wire length, width, thickness: 20000, 200, 30 nm
sheet resistance: 1.0 ohm; wire: 100 ohm
diffusion constant: 100 cm2/s
electron-phonon constant: 2.0e+09 W m^-3 K^-5
Al density of states per spin: 1.70e+10 /(eV um^3)
recombination constant: 20 um^3/s
electrode volume: 1000 um^3
neglected loads divided by Dynes heating gamma*P0:
  electron-phonon, bath 20 mK: 0.0191
  electron-phonon, bath 50 mK: 1.875
  Andreev, order of magnitude: 0.091
  Joule heat in wire: 0.0066
  injected quasiparticles: 0.186
coherence length in wire: 181 nm
quasiparticle density: 126 /um^3
density that doubles the heating: 680 /um^3
S temperature that doubles it: 257 mK
T_min with loads, bath 20 mK: 8.18 mK
T_min with loads, bath 50 mK: 14.94 mK
proximity (Thouless) temperature: 0.191 mK
junction capacitance: 2 fF
share of cooling lost, environment at T_min, rough: 0.067
no test failed
```
